# Viscous exchange-correlation correction to the Kohn-Sham Landauer conductance: test program

```python
"""
Result under test: a steady exchange-correlation (xc) field adds a series
resistance to the Kohn-Sham (KS) Landauer resistance,
    1/G = 1/G_s + R_xc,   R_xc = (viscous dissipation) / I^2,
and for a neck of radius a(z), a^2 = a0^2 (1 + z^2/L^2), uniform density n,
and an axial velocity assumed uniform over each cross-section,
    R_xc = beta*hbar/(e^2 n) * [ 3/(2 L a0^2) + 1/(4 L^3) ].
The velocity of the actual KS flow can vary across the section. The radial
shear this adds is left out here; it grows with L and can exceed this R_xc.
Symbols: G_s KS conductance, I current, beta = viscosity/(hbar*n),
a0 neck radius, L neck length scale. Lattice tests use hbar = e = hopping = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.special import expit, gamma, jn_zeros, jv

# ---------------------------------------------------------------------
# Test 1: total current caused by a field on ONE bond of a strip equals the
# current that a plain bias drives through that bond (reciprocity).
# ---------------------------------------------------------------------
WIDTH = 3
DEFECTS = {(2, 0): 1.5, (3, 0): 1.5, (3, 2): 0.7}
MU, KT = -1.2, 0.04


def strip(columns, offset):
    along = np.eye(columns, k=1) + np.eye(columns, k=-1)
    across = np.eye(WIDTH, k=1) + np.eye(WIDTH, k=-1)
    h = -np.kron(along, np.eye(WIDTH)) - np.kron(np.eye(columns), across)
    for (col, row), energy in DEFECTS.items():
        site = (offset + col) * WIDTH + row
        h[site, site] += energy
    return h


# bonds (from, to) in the device: three along the strip, one across it
BONDS = [(2 * WIDTH + r, 3 * WIDTH + r) for r in range(WIDTH)]
BONDS.append((3 * WIDTH, 3 * WIDTH + 1))


def landauer_bond_flows():
    """Thermally averaged bond currents per unit bias, in units of 1/(2 pi)."""
    columns = 6
    h = strip(columns, 0)
    size = len(h)
    mode_e, modes = np.linalg.eigh(
        -(np.eye(WIDTH, k=1) + np.eye(WIDTH, k=-1)))
    grid = np.linspace(-12, 12, 161)
    weight = expit(grid) * expit(-grid)
    weight /= weight.sum()
    flows = np.zeros(len(BONDS))
    for g, w in zip(grid, weight):
        energy = MU + KT * g
        x = energy - mode_e
        inside = (x - 1j * np.sqrt(np.maximum(4 - x**2, 0))) / 2
        outside = (x - np.sign(x) * np.sqrt(np.maximum(x**2 - 4, 0))) / 2
        lead = (modes * np.where(abs(x) < 2, inside, outside)) @ modes.T
        left = np.zeros((size, size), complex)
        right = np.zeros((size, size), complex)
        left[:WIDTH, :WIDTH] = lead
        right[-WIDTH:, -WIDTH:] = lead
        green = np.linalg.inv(energy * np.eye(size) - h - left - right)
        spectral = green @ (1j * (left - left.conj().T)) @ green.conj().T
        flows += w * np.array([2 * spectral[q, p].imag for p, q in BONDS])
    return flows


def time_domain_responses():
    """Current through a distant section after a bond field is switched on."""
    columns, offset = 240, 117
    eps, vec = np.linalg.eigh(strip(columns, offset))
    fermi = expit(-(eps - MU) / KT)

    def current_operator(p, q):
        return 1j * (np.outer(vec[q], vec[p]) - np.outer(vec[p], vec[q]))

    section = sum(current_operator(130 * WIDTH + r, 131 * WIDTH + r)
                  for r in range(WIDTH))
    w = eps[:, None] - eps[None, :]
    same = abs(w) < 1e-7
    w = np.where(same, 1.0, w)
    times = np.linspace(60, 100, 21)
    kernel = np.zeros_like(w, dtype=complex)
    for t in times:
        kernel += 1j * t / w + (1 - np.exp(1j * w * t)) / w**2
    kernel *= np.where(same, 0, fermi[:, None] - fermi[None, :]) / len(times)
    shift = offset * WIDTH
    out = []
    for p, q in BONDS:
        bond = current_operator(p + shift, q + shift)
        out.append((-1j * np.sum(kernel * section * bond.T)).real * 2 * np.pi)
    return np.array(out)


bias_flows = landauer_bond_flows()
field_responses = time_domain_responses()
assert np.max(abs(bias_flows - field_responses)) < 0.01
assert abs(bias_flows[3]) > 0.02      # the crosswise bond is a real test
assert abs(field_responses[:3].sum() - bias_flows[:3].sum()) < 0.02

# ---------------------------------------------------------------------
# Test 2: propagate a chain whose current feeds back an opposing field.
# The field acts as two half-kicks per time step. The current is read between
# them, because a kick changes the current at once and only the midpoint
# value equals the average over the step (to second order in the step).
# ---------------------------------------------------------------------


def plateau_current(bias, opposing):
    sites, barrier, bond, dt = 160, 80, 90, 0.1
    h = -(np.eye(sites, k=1) + np.eye(sites, k=-1))
    h[barrier, barrier] = 1.0
    eps, vec = np.linalg.eigh(h)
    fermi = expit(-eps / 0.05)
    keep = fermi > 1e-8
    orbitals = (vec[:, keep] * np.sqrt(fermi[keep])).astype(complex)
    step = np.zeros(sites)
    step[:barrier] = bias
    step[barrier] = bias / 2
    advance = expm(-1j * dt * (h + np.diag(step)))
    record = []
    current = 0.0
    for k in range(650):
        orbitals[bond + 1:] *= np.exp(-0.5j * dt * opposing * current)
        current = 2 * np.sum(orbitals[bond + 1] * orbitals[bond].conj()).imag
        orbitals[bond + 1:] *= np.exp(-0.5j * dt * opposing * current)
        if k >= 400:
            record.append(current)
        orbitals = advance @ orbitals
    return np.mean(record)


BIAS_CHAIN, OPPOSING = 0.1, 4.0
r_plain = BIAS_CHAIN / plateau_current(BIAS_CHAIN, 0.0)
r_loaded = BIAS_CHAIN / plateau_current(BIAS_CHAIN, OPPOSING)
assert abs(r_plain / (2 * np.pi / 0.8) - 1) < 0.02   # barrier transmits 4/5
assert abs((r_loaded - r_plain) / OPPOSING - 1) < 0.03

# ---------------------------------------------------------------------
# Test 3: work of the Vignale-Kohn force, by Cartesian derivatives and volume
# quadrature, against the one-dimensional and closed formulas.
# Radial density profile exp(-(r/a)^(2p)); axial factor 1 - dip/(1+z^2/L^2).
# ---------------------------------------------------------------------


def force_work_resistance(a0, length, p, dip, flare):
    """R_xc in units of beta*hbar/e^2, from the force density itself."""
    x, y, z = xyz = sp.symbols("x y z", real=True)
    f = 1 + z**2 / length**2
    a_sq = a0**2 * (f if flare else sp.Integer(1))
    axial = 1 - dip / f
    density = axial * sp.exp(-((x**2 + y**2) / a_sq)**p)
    uz = 1 / (axial * a_sq)
    widening = sp.diff(a_sq, z) / (2 * a_sq)
    u = [x * widening * uz, y * widening * uz, uz]
    continuity = sum(sp.diff(density * u[i], xyz[i]) for i in range(3))
    assert abs(float(continuity.subs({x: 0.31, y: 0.17, z: 0.43}))) < 1e-10
    div = sum(sp.diff(u[i], xyz[i]) for i in range(3))
    work = 0
    for i in range(3):
        for j in range(3):
            strain = sp.diff(u[i], xyz[j]) + sp.diff(u[j], xyz[i])
            if i == j:
                strain -= sp.Rational(2, 3) * div
            work += u[i] * sp.diff(density * strain, xyz[j])
    function = sp.lambdify((x, z), work.subs(y, 0), "numpy", cse=True)
    nodes, weights = np.polynomial.legendre.leggauss(90)
    s_max = 6.0 if p == 1 else 1.7
    s, ws = s_max * (nodes + 1) / 2, weights * s_max / 2
    angle, wa = nodes * np.pi / 2, weights * np.pi / 2
    zz = float(length) * np.tan(angle)[:, None]
    dz = (float(length) * wa / np.cos(angle)**2)[:, None]
    radius = float(a0) * np.sqrt(1 + (zz / float(length))**2 * int(flare))
    volume = 2 * np.pi * radius**2 * s[None, :] * ws[None, :] * dz
    total = np.sum(function(radius * s[None, :], zz) * volume)
    current = np.pi * gamma(1 + 1 / p)
    return -total / current**2


def neck_resistance(n, a0, length, dip, area_factor=1.0, kappa=0.5):
    """R_xc in units of beta*hbar/e^2 from the integral along the neck.
    area_factor, kappa: zeroth moment and mean (r/a)^2 of the profile."""
    def integrand(x):
        f = 1 + x * x
        g = f - dip
        scale = 1 / (n * a0**2)
        u = scale / g
        du = -2 * x * scale / (length * g**2)
        dshear = scale * (f * g - 2 * x * x * (f + g)) / (length * f * g)**2
        stretch = du - x * u / (length * f)
        return n * a0**2 * g * (4 / 3 * stretch**2
                                + kappa * a0**2 * f * dshear**2)
    value = quad(integrand, -np.inf, np.inf, epsabs=0, epsrel=1e-9)[0]
    return value * length / (np.pi * area_factor)


A_T, L_T = sp.Rational(7, 10), sp.Rational(11, 10)
a_t, l_t = float(A_T), float(L_T)
checks = []
for p in (1, 4):
    m0, kap = gamma(1 + 1 / p), gamma(2 / p) / gamma(1 / p)
    direct = force_work_resistance(A_T, L_T, p, sp.Integer(0), True)
    closed = (3 / (2 * l_t * a_t**2) + kap / (2 * l_t**3)) / m0
    checks.append(direct / closed - 1)
    direct = force_work_resistance(A_T, L_T, p, sp.Rational(1, 2), True)
    checks.append(direct / neck_resistance(1, a_t, l_t, 0.5, m0, kap) - 1)
direct = force_work_resistance(A_T, L_T, 1, sp.Rational(1, 2), False)
planar = quad(lambda x: (x / (1 + x * x)**2)**2
              / (1 - 0.5 / (1 + x * x))**3, -np.inf, np.inf)[0]
planar *= 4 / (3 * np.pi * a_t**2 * l_t)
checks.append(direct / planar - 1)
assert max(abs(c) for c in checks) < 1e-5

# ---------------------------------------------------------------------
# Test 4: kinetic viscosity of a degenerate gas, eta = n m v_F (path)/5.
# Units hbar = m = k_F = 1, collision time 1.
# ---------------------------------------------------------------------
k = np.linspace(0, 1.5, 6001)
arg = (k**2 / 2 - 0.5) / 0.005
occupation = expit(-arg)
minus_slope = expit(arg) * expit(-arg) / 0.005
cosines, wc = np.polynomial.legendre.leggauss(12)
phi = np.arange(16) * 2 * np.pi / 16
angular = np.sum(wc * (1 - cosines**2)**2) * np.sum(
    (np.cos(phi) * np.sin(phi))**2) * 2 * np.pi / 16
dk = k[1] - k[0]
gas_eta = 2 / (2 * np.pi)**3 * angular * np.sum(k**6 * minus_slope) * dk
gas_n = 2 / (2 * np.pi)**3 * 4 * np.pi * np.sum(k**2 * occupation) * dk
assert abs(gas_eta / (gas_n / 5) - 1) < 0.01

# ---------------------------------------------------------------------
# Worked example: rough regime of a single-atom simple-metal contact.
# Lengths in nm, energies in eV.
# ---------------------------------------------------------------------
density, a0, length, beta = 60.0, 0.25, 0.5, 0.02
bias, temperature = 0.1, 300.0
k_f = (3 * np.pi**2 * density)**(1 / 3)
kinetic = const.hbar**2 / (2 * const.m_e) * 1e18 / const.e
e_f = kinetic * k_f**2
v_f = const.hbar * k_f * 1e9 / const.m_e


def channel_transmission(zero):
    """Scattering off the transverse-energy barrier of one channel."""
    def k_squared(z):
        return k_f**2 - (zero / a0)**2 / (1 + (z / length)**2)
    far = 12.0
    k_end = np.sqrt(k_squared(far))
    run = solve_ivp(lambda z, v: [v[1], -k_squared(z) * v[0]], (far, -far),
                    np.array([1, 1j * k_end], complex), method="DOP853",
                    rtol=1e-9, atol=1e-10)
    psi, slope = run.y[:, -1]
    incoming = (psi + slope / (1j * k_end)) / 2
    reflected = (psi - slope / (1j * k_end)) / 2
    t, r = 1 / abs(incoming)**2, abs(reflected / incoming)**2
    assert abs(t + r - 1) < 1e-5
    return t


zeros = [jn_zeros(m, 1)[0] for m in range(3)]
trans = [channel_transmission(j) for j in zeros]
g0 = 2 * const.e**2 / const.h
g_s = g0 * (trans[0] + 2 * trans[1] + 2 * trans[2])
unit_r = beta * const.hbar / const.e**2
r_stretch = unit_r / density * 3 / (2 * length * a0**2)
r_shear = unit_r / density / (4 * length**3)
r_xc = r_stretch + r_shear
assert abs(unit_r * neck_resistance(density, a0, length, 0) / r_xc - 1) < 1e-6
g_total = 1 / (1 / g_s + r_xc)
current = g_total * bias

# sizes of what the model leaves out
k_neck = np.sqrt(k_f**2 - (zeros[0] / a0)**2)
line_channel = 2 * k_neck / np.pi
line_uniform = density * np.pi * a0**2
dip = 1 - line_channel / line_uniform
r_depleted = unit_r * neck_resistance(density, a0, length, dip)
margin = kinetic * k_neck**2
path = 5 * beta / k_f
beta_limit = k_f * length / 5
j1, j2 = jn_zeros(0, 2)
overlap = quad(lambda s: 2 * s * jv(0, j2 * s) / jv(1, j2)
               * (jv(0, j1 * s) - j1 * s * jv(1, j1 * s)) / jv(1, j1), 0, 1)[0]
k_side = np.sqrt(k_f**2 - j1**2 / (2 * a0**2))
mixing = abs(2 * k_side * overlap / (2 * length)
             / ((j2**2 - j1**2) / (2 * a0**2)))
drift = current / (const.e * density * 1e27 * np.pi * a0**2 * 1e-18)

print("LATTICE TESTS (hbar = e = hopping = 1)")
for name, b, f in zip(("row 1", "row 2", "row 3", "crosswise"),
                      bias_flows, field_responses):
    print(f"bond {name}: bias flow {b:.4f}, field response {f:.4f} (1/2pi)")
print(f"strip transmission, sum of rows: {bias_flows[:3].sum():.4f}")
print(f"chain resistance without opposing field: {r_plain:.3f}")
print(f"chain resistance with opposing field: {r_loaded:.3f}")
print(f"opposing resistance put in: {OPPOSING:.3f}")
print(f"largest relative error, force work: {max(map(abs, checks)):.1e}")
print(f"kinetic viscosity/(n m v_F path): {gas_eta / gas_n:.4f}")
print("EXAMPLE INPUTS")
print(f"density: {density:.0f} nm^-3")
print(f"neck radius a0: {a0:.2f} nm; length scale L: {length:.2f} nm")
print(f"beta = viscosity/(hbar n): {beta:.3f}")
print(f"bias: {bias:.2f} V; temperature: {temperature:.0f} K")
print("KOHN-SHAM CONDUCTANCE")
print(f"Fermi wavevector: {k_f:.2f} nm^-1; Fermi energy: {e_f:.2f} eV")
for m, j, t in zip(range(3), zeros, trans):
    top = kinetic * (j / a0)**2
    print(f"channel m={m}: barrier top {top:.2f} eV, transmission {t:.3e}")
print(f"G_s: {g_s / g0:.5f} G0 = {g_s * 1e6:.3f} uS")
print(f"1/G_s: {1 / g_s:.1f} ohm")
print("VISCOUS RESISTANCE")
print(f"hbar/e^2: {const.hbar / const.e**2:.1f} ohm")
print(f"stretching part: {r_stretch:.2f} ohm")
print(f"shear part: {r_shear:.2f} ohm")
print(f"R_xc: {r_xc:.2f} ohm")
print(f"R_xc * G_s: {100 * r_xc * g_s:.3f} percent")
print(f"corrected G: {g_total / g0:.5f} G0")
print(f"current: {current * 1e6:.3f} uA")
print(f"xc voltage I*R_xc: {current * r_xc * 1e3:.3f} mV")
print(f"viscous power: {current**2 * r_xc * 1e9:.3f} nW")
print("SIZES OF NEGLECTED EFFECTS")
print(f"electrons per length, uniform neck: {line_uniform:.2f} nm^-1")
print(f"electrons per length, open channel: {line_channel:.2f} nm^-1")
print(f"depletion at neck centre: {dip:.3f}")
print(f"R_xc with depleted neck: {r_depleted:.1f} ohm")
print(f"Fermi level above open-channel barrier: {margin:.2f} eV")
print(f"kT/margin: {const.k * temperature / const.e / margin:.4f}")
print(f"e*bias/margin: {bias / margin:.4f}")
print(f"mode-mixing amplitude at z = L: {mixing:.3f}")
print(f"1/(k_F a0): {1 / (k_f * a0):.3f}; 1/(k_F L): {1 / (k_f * length):.3f}")
print(f"drift speed/Fermi speed at neck: {drift / v_f:.5f}")
print(f"path if beta were kinetic: {path:.4f} nm")
print(f"beta for collision path = L: {beta_limit:.3f}")
print(f"R_xc at that beta: {r_xc * beta_limit / beta:.0f} ohm")
print("success")
```

Running it gives:

```
LATTICE TESTS (hbar = e = hopping = 1)
bond row 1: bias flow 0.2529, field response 0.2529 (1/2pi)
bond row 2: bias flow 0.6493, field response 0.6492 (1/2pi)
bond row 3: bias flow 0.5212, field response 0.5212 (1/2pi)
bond crosswise: bias flow -0.0881, field response -0.0881 (1/2pi)
strip transmission, sum of rows: 1.4234
chain resistance without opposing field: 7.859
chain resistance with opposing field: 11.822
opposing resistance put in: 4.000
largest relative error, force work: 1.7e-14
kinetic viscosity/(n m v_F path): 0.2001
EXAMPLE INPUTS
density: 60 nm^-3
neck radius a0: 0.25 nm; length scale L: 0.50 nm
beta = viscosity/(hbar n): 0.020
bias: 0.10 V; temperature: 300 K
KOHN-SHAM CONDUCTANCE
Fermi wavevector: 12.11 nm^-1; Fermi energy: 5.59 eV
channel m=0: barrier top 3.53 eV, transmission 9.996e-01
channel m=1: barrier top 8.95 eV, transmission 2.443e-05
channel m=2: barrier top 16.08 eV, transmission 6.259e-14
G_s: 0.99960 G0 = 77.450 uS
1/G_s: 12911.5 ohm
VISCOUS RESISTANCE
hbar/e^2: 4108.2 ohm
stretching part: 65.73 ohm
shear part: 2.74 ohm
R_xc: 68.47 ohm
R_xc * G_s: 0.530 percent
corrected G: 0.99433 G0
current: 7.704 uA
xc voltage I*R_xc: 0.528 mV
viscous power: 4.064 nW
SIZES OF NEGLECTED EFFECTS
electrons per length, uniform neck: 11.78 nm^-1
electrons per length, open channel: 4.68 nm^-1
depletion at neck centre: 0.602
R_xc with depleted neck: 202.4 ohm
Fermi level above open-channel barrier: 2.06 eV
kT/margin: 0.0125
e*bias/margin: 0.0485
mode-mixing amplitude at z = L: 0.109
1/(k_F a0): 0.330; 1/(k_F L): 0.165
drift speed/Fermi speed at neck: 0.00291
path if beta were kinetic: 0.0083 nm
beta for collision path = L: 1.211
R_xc at that beta: 4146 ohm
success
```
